Why a Closer Metal Gate Suppresses Long-Wavelength Potential Puddles

A simulation that scatters random charges in an oxide, to find the potential they impose on a two-dimensional channel, needs a choice of how wide a region to fill. If the channel holds no mobile carriers and no metal is near, there is no safe width: the variance of the potential keeps growing as the region is enlarged. A sparse electron gas ends this growth only beyond its screening length, which is about 1 μm at 10⁹ cm⁻² and 300 K for the example below. With a gate at distance d, the contribution to the variance of the charges beyond a radius W ≫ d falls as 1/W⁴. The image charges responsible for this also explain why moving the gate closer weakens the broad puddles, and why it does little to the narrow ones.

**One charge and its image**

Take a flat metal gate at height z = 0 and a thin channel at z = d, in a dielectric of uniform absolute permittivity ε. A fixed charge +e sits between them at height d − s, so its distance from the channel is s, with 0 < s < d. The channel is at first nearly empty of mobile carriers. The gate voltage adds the same potential everywhere along the channel, so for the disorder the gate may be set to zero potential.

An image charge −e at height −(d − s) meets this condition: each point of the gate is equally far from the charge and from the image, and their potentials cancel there. The image lies at distance d + (d − s) = 2d − s from the channel. At lateral distance r the channel potential is therefore

φ(r) = e/(4πε) · [1/√(r² + s²) − 1/√(r² + (2d − s)²)].

Far away, 1/√(r² + a²) ≈ 1/r − a²/(2r³). The 1/r terms cancel, and the rest is

[(2d − s)² − s²]/(2r³) = (4d² − 4ds)/(2r³) = 2d(d − s)/r³,

so that

φ(r) → e d(d − s)/(2πε r³).

The distant channel sees a dipole instead of a charge. Bringing the gate closer shortens the dipole and weakens its far field. Close to the charge, where r is comparable with s and s ≪ d, the image is much farther away than the charge and cancels little.

**The same statement for each wavelength**

A puddle pattern is a sum of waves along the channel, with wavelength λ = 2π/q. For one charge without a gate, Poisson's equation away from the charge gives d²φ/dz² = q²φ for each wave. The decaying solution is A exp(−q|z − z₀|), where z₀ is the height of the charge. Its slope jumps by −2qA at the charge, and Gauss's law requires a jump of −e/ε. Hence A = e/(2εq). Adding the image gives

φ(q) = e/(2εq) · [exp(−qs) − exp(−q(2d − s))]
  = e/(2εq) · exp(−qs) · [1 − exp(−2q(d − s))].

The last bracket is the ratio of the potential with the gate to that without it. Its derivative with respect to d, at fixed s, is 2q exp(−2q(d − s)), which is positive. A closer gate thus lowers every Fourier component, but by very unequal amounts. For 2q(d − s) ≫ 1 the bracket is close to 1 and the gate hardly matters. For 2q(d − s) ≪ 1 it is about 2q(d − s). If qs ≪ 1 as well, the factor exp(−qs) is close to 1, and

φ(q) → e(d − s)/ε.

This is the potential of a parallel-plate capacitor per unit number density of charges. A broad excess of charge sends its field lines down to the gate, and the potential above it is the field multiplied by the gap d − s. The two regimes meet near 2q(d − s) = 1, or λ = 4π(d − s).

**Many random charges**

Let the charges lie in one plane at distance s from the channel, at uncorrelated positions, with number density n per area. Their mean potential is uniform and shifts the threshold voltage; puddles are the fluctuations about it. Divide the plane into small cells of area dA. The cell counts are independent, each with variance n dA, so the variances of their potentials add:

σ² = n ∫ φ(r)² d²r = n ∫ φ(q)² d²q/(2π)².

The second form is Parseval's theorem. With d²q = 2πq dq,

σ² = n e²/(8πε²) · ∫₀^∞ (dq/q) [exp(−aq) − exp(−bq)]², where a = s and b = 2d − s.

The square can be grouped as

[exp(−2aq) − exp(−(a+b)q)] − [exp(−(a+b)q) − exp(−2bq)].

Each group is integrated with

∫₀^∞ (dq/q)[exp(−αq) − exp(−βq)] = ∫_α^β dt ∫₀^∞ exp(−tq) dq = ∫_α^β dt/t = ln(β/α).

The result is ln[(a+b)/(2a)] − ln[2b/(a+b)] = ln[(a+b)²/(4ab)]. Since a + b = 2d,

σ² = n e²/(8πε²) · ln[d²/(s(2d − s))].

Without a gate, the charges inside a disc of radius W give

n ∫₀^W [e/(4πε)]² 2πr dr/(r² + s²) = n e²/(16πε²) · ln(1 + W²/s²),

which for W ≫ s is n e²/(8πε²) · ln(W/s). For d ≫ s the gated logarithm is ln[d/(2s)]. The gate has replaced the sample size by half its own distance.

This also answers the opening question for the fluctuations. With a gate, the charges beyond W ≫ d contribute

n ∫_W^∞ [e d(d − s)/(2πε r³)]² 2πr dr = n e² d²(d − s)²/(8πε² W⁴).

Doubling W reduces the omitted variance sixteenfold. The omitted mean potential falls more slowly: n ∫_W^∞ [e d(d − s)/(2πε r³)] 2πr dr = n e d(d − s)/(εW). With the numbers used below, d = 30 nm and W = 300 nm, the omitted fluctuation is 0.4 mV, but the omitted mean is 27 mV at the centre and 33 mV halfway to the edge. A simulation must subtract the mean potential of the filled region or add that of the missing charges.

**Isolating the broad puddles**

The total σ mixes all wavelengths. To isolate the long ones, average the potential over a Gaussian window exp(−r²/(2L²))/(2πL²). Its Fourier transform is exp(−q²L²/2), so the integrand of the variance gains a factor exp(−q²L²). For L ≫ d the surviving waves have qd ≪ 1, and φ(q) may be replaced by its capacitor value:

σ_L² ≈ n [e(d − s)/ε]² · (1/2π) ∫₀^∞ q exp(−q²L²) dq = n [e(d − s)/ε]²/(4πL²),

because the integral equals 1/(2L²). Therefore

σ_L ≈ e(d − s)√n/(2√π ε L).

The random excess of charge in a patch, per unit area, is √n/(2√π L), and the gate converts it into a potential through the gap d − s. The long-wavelength disorder is proportional to that gap, whereas the total variance depends on d only through a logarithm.

**Numbers for an encapsulated monolayer**

Take a channel like monolayer MoS₂ inside SiO₂, with relative permittivity 3.9, n = 2×10¹¹ cm⁻² = 0.002 nm⁻², s = 1 nm and L = 50 nm. Then e/ε = 4.640 V nm. For a gate at 5 nm,

σ = 4.640 × √[0.002 × ln(25/9)/(8π)] V = 41.8 mV,

σ_L ≈ 4.640 × 4 × √0.002/(2√π × 50) V = 4.68 mV.

Numerical integration over q, without the capacitor approximation, gives σ_L = 4.30 mV. The estimate is high because φ(q) falls below its q = 0 value as q grows. With n, s and L held fixed, the values are:

d = 300 nm: σ = 92.7 mV, σ_L = 59.4 mV
d = 30 nm: σ = 68.3 mV, σ_L = 22.1 mV
d = 10 nm: σ = 53.3 mV, σ_L = 8.9 mV
d = 5 nm: σ = 41.8 mV, σ_L = 4.3 mV

Moving the gate from 30 to 5 nm divides the smoothed disorder by 5.1 but the total by only 1.6. At 300 nm the capacitor estimate would be 350 mV, far too large, because there L is smaller than d. At 30 nm it is still 34 mV against 22 mV, since L is not yet much larger than d; this is why the factor 5.1 falls short of the gap ratio 29/4.

The bracket in φ(q) shows where the reduction occurs. At λ = 1000 nm it falls from 0.305 to 0.049 as the gate moves from 30 to 5 nm. At 100 nm it falls from 0.974 to 0.395. At 10 nm it goes from 1.000 to 0.993. In real space, one charge 100 nm away along the channel produces 3.69 mV without a gate, 0.51 mV with the gate at 30 nm and 0.015 mV with the gate at 5 nm.

**When the channel screens for itself**

Mobile electrons respond to the potential as well. In linear response they add a charge density −Kφ_tot, with K = e² dn_e/dμ, where n_e is their density and μ their chemical potential. A unit charge density wave in the channel produces the potential found above with s = 0 and e removed, G(q) = [1 − exp(−2qd)]/(2εq). Hence φ_tot = φ − KGφ_tot, or

φ_tot = φ/(1 + KG).

At long wavelengths G → d/ε, and

φ_tot → e(d − s)/(ε + Kd).

If Kd ≫ ε, this becomes (e/K)(1 − s/d), which hardly depends on d when d ≫ s. The electrons have already done the work of the gate.

For a parabolic band with density of states D, n_e = D kT ln[1 + exp(μ/kT)]. Differentiation gives dn_e/dμ = D[1 − exp(−n_e/(D kT))]. I take an effective mass of 0.5 electron masses, fourfold spin and valley degeneracy, and 300 K. At n_e = 10⁹ cm⁻², a subthreshold density, moving the gate from 30 to 5 nm still divides σ_L by 5.0. At 10¹² cm⁻², σ_L is 0.64 mV at 30 nm and 0.48 mV at 5 nm, a factor of 1.3. The benefit of a close gate for broad puddles therefore belongs mainly to the weakly filled channel.

These screened values are estimates. In the nearly empty channel the total σ exceeds kT/e = 25.9 mV, so electrons gather in the wells and their response is not linear.

**Beside a real device**

The parameters are rough values chosen for illustration; 300 nm represents a thick back-gate oxide and 5 nm a thin gate dielectric. The model also leaves out the monolayer's own polarizability. With a rough in-plane relative permittivity of 15 and a thickness of 0.65 nm, the layer lowers the total σ from 68 to 61 mV at 30 nm and from 42 to 34 mV at 5 nm, but changes σ_L by less than 1 percent. Air above the channel would break the assumption of uniform permittivity. To include it, place the source in the channel. The potential is then A sinh(qz) in the oxide and decays above it, and Gauss's law at the channel gives A = e/{q[ε cosh(qd) + ε₀ sinh(qd)]}. Exchanging source and observation point leaves the potential unchanged, so

φ(q) = e sinh(q(d − s))/{q[ε cosh(qd) + ε₀ sinh(qd)]}.

The limit q → 0 is again e(d − s)/ε. At 30 and 5 nm, σ rises to 104 and 61 mV, about one half more, while σ_L becomes 27.8 and 4.6 mV. The smoothed disorder now falls by a factor of 6.1.

The gate metal is also imperfect. If its screening length is 0.05 nm, a rough value, the field penetrates it and adds 3.9 × 0.05 ≈ 0.2 nm to the 4 nm gap, which raises the long-wavelength potential by about 5 percent. A drop of 1 V across 5 nm means 2 MV/cm, below the rough breakdown field of 10 MV/cm for good SiO₂. With no field above the channel, Gauss's law ties this drop to about 4×10¹² elementary charges per cm², so it belongs to a filled channel. In the nearly empty one the oxide field is set by the fixed charge and is much smaller here, about 0.09 MV/cm for 2×10¹¹ cm⁻²; a depleted channel doped at several 10¹² cm⁻² would keep a field of order 1 MV/cm.

The comparison moves the gate while n and s stay fixed. A thinner oxide grown by another process may hold more charge, and a close gate brings its own roughness and work-function patches. If the charges in the thinner oxide are more clustered, they also fluctuate more than the uncorrelated ones assumed here. Each of these can reduce the gain. For charges on the far side of the channel a gain remains: their images lie at 2d + s, the bracket becomes 1 − exp(−2qd), and a closer gate still reduces their long waves.
